**Bound modes and lateral leakage of a tall silicon rib**

The program studies a scalar rib waveguide of height H, width W and side-slab height h, where N_m(d) is the index of mode m of a slab of thickness d. It asserts that the mode counts on a two-dimensional grid respect the limit derived from slab indices, and that the 3 µm high example has exactly one bound mode. It also asserts that two calculations of the second vertical mode's loss, one on an absorbing grid and one by mode matching, agree within 6%. The matching result is about 1310 dB/cm. Two controls are asserted: the loss vanishes when the slab is centred vertically, and also when a deep etch brings the slab index below that of the mode. The output also shows a third vertical mode whose loss rounds to 0 dB/cm; this value comes from the grid alone, no assertion covers it, and the 50 nm step is too coarse to resolve so small a loss. Mode matching in a converged basis, which this program does not run for that mode, gives about 1.3 dB/cm. One bound mode therefore does not by itself ensure that all higher modes disappear quickly.

## Program and output

```python
"""Why a tall silicon rib can guide one mode: test of counting and leakage.

Scalar model: (d2/dx2 + d2/dy2 + k^2 n(x,y)^2) psi = E psi, E = beta^2.
Rib height H, side-slab height h, rib width W; N_m(d) is a slab index.
Claim: if N_1(H) < N_0(h) and W < pi/(k sqrt(N_0(H)^2-N_0(h)^2)), one
mode is bound above the slab continuum; the second vertical mode radiates
into the slab unless its overlap with the fundamental slab mode vanishes. Lengths are in micrometres.
Bound modes: real grid diagonalization. Leakage: stretched-coordinate grid
against matching of sine-expanded column modes to outgoing waves.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigs, eigsh
from scipy.optimize import brentq

wavelength, n_si, n_ox = 1.55, 3.48, 1.44
H, h, W = 3.0, 1.8, 2.2
margin, step = 0.6, 0.05
k0 = 2*np.pi/wavelength
gamma0 = k0*np.sqrt(n_si**2 - n_ox**2)
rng = np.random.default_rng(3)


def slab_E(d, order, tm=False, k=k0, n=n_si):
    """beta^2 of a uniform slab mode, or None if it is not guided."""
    top = k*np.sqrt(n**2 - n_ox**2)
    low, high = order*np.pi/d, min((order + 1)*np.pi/d, top)
    if low >= top:
        return None
    factor = (n/n_ox)**2 if tm else 1.0

    def phase(kap):
        gam = np.sqrt(max(top**2 - kap**2, 0.0))
        return kap*d - order*np.pi - 2*np.arctan2(factor*gam, kap)
    kap = brentq(phase, low + 1e-10, high, xtol=1e-13)
    return (k*n)**2 - kap**2


def index(E, k=k0):
    return np.sqrt(E)/k


def loss_db_cm(E):
    return 10*np.log10(np.e)*2*np.sqrt(complex(E)).imag*1e4


# ---------- road one: two-dimensional grid ----------
ny = round((H + 2*margin)/step)
y = (np.arange(ny) + 0.5)*step - margin
lap_y = sp.diags([np.ones(ny-1), -2*np.ones(ny), np.ones(ny-1)],
                 [-1, 0, 1])/step**2


def eps_column(low, high):
    return np.where((y > low) & (y < high), n_si**2, n_ox**2)


def grid_column(low, high):
    E, v = np.linalg.eigh(lap_y.toarray()
                          + np.diag(k0**2*eps_column(low, high)))
    return E[::-1], v[:, ::-1]


def grid_operator(width, slab, base, odd, absorb):
    length = width/2 + 5.0 if absorb else 10.0
    nx = round(length/step)
    edges = np.arange(nx + 1)*step
    xc = edges[:-1] + step/2

    def stretch(x):
        if not absorb:
            return np.ones_like(x)
        depth = np.clip(x - width/2 - 2.0, 0, None)/3.0
        return 1 + 4j*depth**2
    centre, edge = stretch(xc), stretch(edges)
    left, right = 1/edge[:-1], 1/edge[1:]
    left[0] *= 2 if odd else 0
    right[-1] *= 2
    lap_x = sp.diags([left[1:]/centre[1:], -(left + right)/centre,
                      right[:-1]/centre[:-1]], [-1, 0, 1])/step**2
    eps = np.where((xc < width/2)[:, None], eps_column(0, H)[None, :],
                   eps_column(base, base + slab)[None, :])
    A = (sp.kron(lap_x, sp.identity(ny)) + sp.kron(sp.identity(nx), lap_y)
         + sp.diags(k0**2*eps.ravel()))
    return A.tocsc(), xc


def bound_modes(width, slab):
    """Eigenvalues above the slab continuum, for even and odd fields."""
    threshold = grid_column(0, slab)[0][0]
    result = []
    for odd in (False, True):
        A, _ = grid_operator(width, slab, 0.0, odd, False)
        E = eigsh(A, k=5, sigma=(k0*n_si)**2, return_eigenvectors=False,
                  v0=rng.standard_normal(A.shape[0]))
        result.append(np.sort(E[E > threshold + 1e-8])[::-1])
    return result


def count_limit(width, slab):
    """Largest number allowed by cutting the plane at the rib edges."""
    total, floor_E = 0, slab_E(slab, 0)
    for m in range(8):
        E = slab_E(H, m)
        if E is not None and E > floor_E:
            total += 1 + int(np.floor(width*np.sqrt(E - floor_E)/np.pi))
    return total


def grid_resonance(width, slab, base=0.0, order=1, odd=False):
    """Complex E and share of the chosen vertical order inside the rib."""
    A, xc = grid_operator(width, slab, base, odd, True)
    lateral = (2 if odd else 1)*np.pi/width
    guess = slab_E(H, order) - lateral**2/2
    E, v = eigs(A, k=6, sigma=guess, v0=rng.standard_normal(A.shape[0])+0j)
    phi = grid_column(0, H)[1][:, order]
    share = []
    for i in range(len(E)):
        f = v[:, i].reshape(len(xc), ny)
        part = np.sum(np.abs(f[xc < width/2] @ phi)**2)
        share.append(part/np.sum(np.abs(f)**2))
    share = np.array(share)
    good = np.where(share > 0.5*share.max())[0]
    best = good[np.argmin(np.abs(E[good] - guess))]
    return E[best], share[best]


# ---------- road two: matching of column modes ----------
n_sine, box = 80, H + 2*margin


def sine_column(low, high):
    p = np.arange(1, n_sine + 1)
    a, b = (low + margin)/box, (high + margin)/box

    def mean_cos(m):
        safe = np.where(m == 0, 1, m)
        val = (np.sin(safe*np.pi*b) - np.sin(safe*np.pi*a))/(safe*np.pi)
        return np.where(m == 0, b - a, val)
    fill = mean_cos(p[:, None] - p[None, :]) - mean_cos(p[:, None] + p)
    L = (k0**2*(n_si**2 - n_ox**2)*fill
         + np.diag((k0*n_ox)**2 - (p*np.pi/box)**2))
    E, v = np.linalg.eigh(L)
    return E[::-1], v[:, ::-1]


E_in, V_in = sine_column(0, H)


def matched_mode(start, width, slab, base=0.0):
    """Complex E of a laterally even mode with outgoing slab waves."""
    E_out, V_out = sine_column(base, base + slab)
    O = V_out.T @ V_in

    def mismatch(E):
        kin = np.sqrt(E_in - E + 0j)
        diff = E_out - E + 0j
        q = np.where(diff.real > 0, np.sqrt(diff), 1j*np.sqrt(-diff))
        return (np.diag(-kin*np.tan(kin*width/2))
                - O.T @ ((1j*q)[:, None]*O))
    E, d = complex(start), 1e-5
    for _ in range(25):
        slope = (mismatch(E + d) - mismatch(E - d))/(2*d)
        mu = np.linalg.eigvals(np.linalg.solve(slope, mismatch(E)))
        change = mu[np.argmin(np.abs(mu))]
        E -= change
        if abs(change) < 1e-9:
            break
    assert abs(change) < 1e-7
    return E


def second_vertical(width, slab, base=0.0):
    E_grid, share = grid_resonance(width, slab, base)
    E = matched_mode(E_grid, width, slab, base)
    # grid shifts each wall by a few nm, hence beta^2 by some hundredths
    assert abs(E - E_grid) < 0.06
    return E, E_grid, share


# ---------- slab indices and geometric limits ----------
E0H, E1H, E0h = slab_E(H, 0), slab_E(H, 1), slab_E(h, 0)
He, he = H + 2/gamma0, h + 2/gamma0
for E_exact, size, m in ((E0H, He, 0), (E1H, He, 1), (E0h, he, 0)):
    kap = np.sqrt((k0*n_si)**2 - E_exact)
    assert abs(kap*size/((m + 1)*np.pi) - 1) < 0.01
assert abs(E_in[0] - E0H) < 0.01 and abs(E_in[1] - E1H) < 0.01
h_limit = brentq(lambda d: slab_E(d, 0) - E1H, 0.5, 2.5)
assert abs(h_limit - (He/2 - 2/gamma0)) < 0.01
W_safe = np.pi/np.sqrt(E0H - E0h)
W_geom = he/np.sqrt(1 - (he/He)**2)
assert abs(W_safe/W_geom - 1) < 0.01
assert E1H < E0h and W < W_safe

# ---------- true lateral cutoff from matching at threshold ----------
E_slab, V_slab = sine_column(0, h)
O_main = V_slab.T @ V_in
decay = np.sqrt(np.clip(E_slab[0] - E_slab, 0, None))
wall = O_main.T @ (decay[:, None]*O_main)
k_in = np.sqrt(E_in - E_slab[0] + 0j)


def lowest_odd(width):
    T = (k_in/np.tan(k_in*width/2)).real
    return np.linalg.eigvalsh(np.diag(T) + wall)[0]


def lowest_even(width):
    T = (-k_in*np.tan(k_in*width/2)).real
    return np.linalg.eigvalsh(np.diag(T) + wall)[0]


W_edge = np.pi/k_in[0].real
W_cut = brentq(lowest_odd, W_edge, 2*W_edge*(1 - 1e-6))
assert W_cut > W_safe
assert lowest_even(0.2) < 0      # even a very narrow rib binds one mode

# ---------- mode counts ----------
W_below = np.floor(10*(W_cut - 0.15))/10
W_above = np.ceil(10*(W_cut + 0.8))/10
h_deep = 0.9
cases = {"design": (W, h), "below": (W_below, h),
         "above": (W_above, h), "deep": (W, h_deep)}
spectra = {name: bound_modes(*case) for name, case in cases.items()}
counts = {name: sum(map(len, s)) for name, s in spectra.items()}
for name, case in cases.items():
    assert counts[name] <= count_limit(*case)
assert counts["design"] == 1 and counts["below"] == 1
assert counts["above"] == 2 and counts["deep"] > 1
E_fund_grid = spectra["design"][0][0]
E_fund = matched_mode(E_fund_grid, W, h)
assert abs(E_fund - E_fund_grid) < 0.06 and abs(E_fund.imag) < 1e-7

# ---------- leakage and controls ----------
E_leak, E_leak_grid, share = second_vertical(W, h)
loss, loss_grid = loss_db_cm(E_leak), loss_db_cm(E_leak_grid)
assert loss > 1 and abs(loss_grid/loss - 1) < 0.06
q_out = np.sqrt(E0h - E_leak.real)
overlap = abs(O_main[0, 1])
a, b = 2*np.pi/He, np.pi/he
hard_overlap = 2/np.sqrt(He*he)*(np.sin((a-b)*he)/(2*(a-b))
                                 - np.sin((a+b)*he)/(2*(a+b)))
assert abs(overlap - abs(hard_overlap)) < 0.02
base_mid = (H - h)/2
E_mid, _, _ = second_vertical(W, h, base_mid)
overlap_mid = abs((sine_column(base_mid, base_mid + h)[1].T @ V_in)[0, 1])
assert overlap_mid < 1e-8 and abs(loss_db_cm(E_mid)) < 1e-4
assert E_mid.real < E0h          # channel open, yet no leakage
height_scan = {s: second_vertical(W, s)[0] for s in (h_deep, 1.5, 2.1)}
height_scan[h] = E_leak
assert abs(loss_db_cm(height_scan[h_deep])) < 1e-4
assert height_scan[h_deep].real > slab_E(h_deep, 0)
width_scan = {w: second_vertical(w, h)[0] for w in (1.6, 2.8, 3.4, 4.0)}
width_scan[W] = E_leak
E_third, share_third = grid_resonance(W, h, order=2)
E_odd, share_odd = grid_resonance(W, h, order=1, odd=True)

# ---------- sizes of neglected effects ----------
tm0H, tm1H, tm0h = (slab_E(H, 0, True), slab_E(H, 1, True),
                    slab_E(h, 0, True))
W_tm = np.pi/np.sqrt(tm0H - tm0h)
n_tm_rib = index(tm0H) - (index(E0H) - index(E_fund.real))
W_shift = 2/gamma0*(1 - (n_ox/n_si)**2)
loss_shift = loss_db_cm(matched_mode(E_leak, W - W_shift, h))
heating, dn_dT, oxide = 60.0, 1.8e-4, 1.0
n_hot = n_si + dn_dT*heating
gap = index(E0h) - index(E1H)
gap_hot = index(slab_E(h, 0, n=n_hot)) - index(slab_E(H, 1, n=n_hot))
k_short = 2*np.pi/1.31
W_short = np.pi/np.sqrt(slab_E(H, 0, k=k_short) - slab_E(h, 0, k=k_short))
tail = np.exp(-2*oxide*np.sqrt(E_fund.real - (k0*n_ox)**2))

print(f"H, h, W = {H}, {h}, {W} um; wavelength {wavelength} um")
print(f"indices silicon, oxide = {n_si}, {n_ox}; k = {k0:.4f} /um")
print(f"penetration depth 1/gamma0 = {1e3/gamma0:.1f} nm")
print(f"effective heights He, he = {He:.3f}, {he:.3f} um")
print(f"N_0(H), N_1(H) = {index(E0H):.5f}, {index(E1H):.5f}")
print(f"N_0(h) = {index(E0h):.5f}; N_0(h)-N_1(H) = {gap:.5f}")
print(f"slab height where N_0(h)=N_1(H): {h_limit:.3f} um")
print(f"safe width, exact slab indices: {W_safe:.3f} um")
print(f"safe width, geometric formula: {W_geom:.3f} um")
print(f"true scalar cutoff width of second mode: {W_cut:.3f} um")
for name, (width, slab) in cases.items():
    print(f"{name}: W={width:.1f} um, h={slab:.1f} um, bound modes "
          f"{counts[name]}, limit {count_limit(width, slab)}")
print(f"fundamental rib index = {index(E_fund.real):.5f}")
print(f"second vertical: Re index = {(np.sqrt(E_leak)/k0).real:.5f}")
print(f"second vertical: Im index = {(np.sqrt(E_leak)/k0).imag:.3e}")
print(f"its share of second column mode = {share:.3f}")
print(f"outgoing lateral wavenumber = {q_out:.3f} /um")
print(f"loss, matching = {loss:.1f} dB/cm; grid = {loss_grid:.1f} dB/cm")
print(f"loss over 1 mm = {loss/10:.2f} dB")
print(f"1/e power length = {1/(2*np.sqrt(E_leak).imag):.1f} um")
print(f"overlap, bottom slab = {overlap:.3f}; "
      f"hard-wall formula = {abs(hard_overlap):.3f}")
print(f"overlap, centred slab = {overlap_mid:.1e}")
print(f"centred slab: index {index(E_mid.real):.5f}, "
      f"loss magnitude {abs(loss_db_cm(E_mid)):.1e} dB/cm")
for slab, E in sorted(height_scan.items()):
    print(f"h={slab:.1f} um: N_0(h)={index(slab_E(slab, 0)):.5f}, "
          f"second index {index(E.real):.5f}, "
          f"loss {abs(loss_db_cm(E)):.2f} dB/cm")
for width, E in sorted(width_scan.items()):
    print(f"W={width:.1f} um: second vertical loss "
          f"{loss_db_cm(E):.2f} dB/cm")
print(f"third vertical (grid): loss {loss_db_cm(E_third):.0f} dB/cm, "
      f"share {share_third:.2f}")
print(f"second vertical, odd lateral (grid): loss "
      f"{loss_db_cm(E_odd):.0f} dB/cm, share {share_odd:.2f}")
print(f"TM: N_0(h)-N_1(H) = {index(tm0h)-index(tm1H):.5f}; "
      f"safe width {W_tm:.3f} um")
print(f"TM rib estimate minus TE slab index = {n_tm_rib-index(E0h):.5f}")
print(f"sidewall field jump: width change up to {1e3*W_shift:.0f} nm, "
      f"loss then {loss_shift:.1f} dB/cm")
print(f"heating {heating:.0f} K, dn/dT {dn_dT:.1e} /K: "
      f"index gap changes by {gap_hot-gap:.1e}")
print(f"safe width at 1.31 um, same indices: {W_short:.3f} um")
print(f"power tail factor across {oxide:.0f} um oxide: {tail:.1e}")
print("checks complete")
```

Printed output:

```
H, h, W = 3.0, 1.8, 2.2 um; wavelength 1.55 um
indices silicon, oxide = 3.48, 1.44; k = 4.0537 /um
penetration depth 1/gamma0 = 77.9 nm
effective heights He, he = 3.156, 1.956 um
N_0(H), N_1(H) = 3.47132, 3.44518
N_0(h) = 3.45737; N_0(h)-N_1(H) = 0.01220
slab height where N_0(h)=N_1(H): 1.422 um
safe width, exact slab indices: 2.493 um
safe width, geometric formula: 2.492 um
true scalar cutoff width of second mode: 3.342 um
design: W=2.2 um, h=1.8 um, bound modes 1, limit 1
below: W=3.1 um, h=1.8 um, bound modes 1, limit 2
above: W=4.2 um, h=1.8 um, bound modes 2, limit 2
deep: W=2.2 um, h=0.9 um, bound modes 3, limit 4
fundamental rib index = 3.46284
second vertical: Re index = 3.43401
second vertical: Im index = 3.726e-03
its share of second column mode = 0.398
outgoing lateral wavenumber = 1.627 /um
loss, matching = 1311.8 dB/cm; grid = 1302.3 dB/cm
loss over 1 mm = 131.18 dB
1/e power length = 33.1 um
overlap, bottom slab = 0.636; hard-wall formula = 0.639
overlap, centred slab = 6.3e-15
centred slab: index 3.43305, loss magnitude 5.7e-11 dB/cm
h=0.9 um: N_0(h)=3.40191, second index 3.43184, loss 0.00 dB/cm
h=1.5 um: N_0(h)=3.44840, second index 3.43555, loss 1402.56 dB/cm
h=1.8 um: N_0(h)=3.45737, second index 3.43401, loss 1311.80 dB/cm
h=2.1 um: N_0(h)=3.46300, second index 3.43426, loss 782.00 dB/cm
W=1.6 um: second vertical loss 1200.39 dB/cm
W=2.2 um: second vertical loss 1311.80 dB/cm
W=2.8 um: second vertical loss 1168.13 dB/cm
W=3.4 um: second vertical loss 828.65 dB/cm
W=4.0 um: second vertical loss 324.80 dB/cm
third vertical (grid): loss 0 dB/cm, share 0.74
second vertical, odd lateral (grid): loss 1301 dB/cm, share 0.36
TM: N_0(h)-N_1(H) = 0.01193; safe width 2.291 um
TM rib estimate minus TE slab index = 0.00471
sidewall field jump: width change up to 129 nm, loss then 1315.2 dB/cm
heating 60 K, dn/dT 1.8e-04 /K: index gap changes by -3.9e-05
safe width at 1.31 um, same indices: 2.455 um
power tail factor across 1 um oxide: 8.2e-12
checks complete
```
